\section*{Weak Kane nonparabolicity in a triangular inversion-layer well}

\section{What goes wrong without the result}

An electron held against an oxide by a strong field has a confinement energy that is a sizeable fraction of an electronvolt when its mass is small. At such energies the band is no longer parabolic, and the subband lies lower than the parabolic formula says. A quick estimate puts the subband energy $E$ into the band correction and lowers the level by $\alpha E^2$, where $\alpha$ is the nonparabolicity coefficient. For the InGaAs layer treated below, with $E=168$ meV and $\alpha=1.2\ \mathrm{eV}^{-1}$, this gives 34 meV. A second estimate notes that only part of $E$ is kinetic, and uses the square of the mean kinetic energy $E/3$. It gives $\alpha E^2/9$, or 3.8 meV. The first-order answer is 6.8 meV. The first estimate counts potential energy as kinetic; the second ignores the spread of the kinetic energy across the well.

\section{Model and theorem}

The electron has charge $-e$ with $e>0$, and band-edge mass $m$. It moves in
\begin{equation}
V(z)=eFz\quad(z>0),\qquad \psi(0)=0, \label{well}
\end{equation}
where $eF>0$ is a constant force toward the wall. Energies are measured from the band edge at the wall. The band is isotropic, and its kinetic energy $K$ obeys
\begin{equation}
K(1+\alpha K)=P,\qquad P=\frac{p^2}{2m},\qquad \alpha>0. \label{kane}
\end{equation}
At first the in-plane momentum is zero, so $P=-(\hbar^2/2m)\,d^2/dz^2$ with the wall condition $\psi(0)=0$. This $P$ is self-adjoint, and its sine-wave eigenfunctions define functions of $P$. The root of \eqref{kane} that vanishes with $P$ is
\begin{equation}
K_\alpha=\frac{\sqrt{1+4\alpha P}-1}{2\alpha}=P-\alpha P^2+\dots \label{root}
\end{equation}

\paragraph{Theorem.} Let $E_n$ be the $n$th eigenvalue of $P+V$, and $E_n(\alpha)$ that of $K_\alpha+V$. Then, as $\alpha\to0$ at fixed $F$ and $n$,
\begin{equation}
E_n(\alpha)=E_n-\frac{\alpha}{5}E_n^2+o(\alpha). \label{theorem}
\end{equation}

Here $o(\alpha)$ is a remainder that vanishes faster than $\alpha$. In practice the result needs $\alpha E_n\ll1$.

\section{Two lemmas on the parabolic states}

Define a length and an energy by
\begin{equation}
\ell=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad w=eF\ell, \qquad \frac{\hbar^2}{2m\ell^2}=w. \label{scales}
\end{equation}
The last equality follows from $\hbar^2/2m=eF\ell^3$. With $z=\ell u$ and $E=we$ (a bare $e$ in scaled formulas is this scaled energy, while $eF$ is always the force), the parabolic equation becomes $-\psi''+u\psi=e\psi$. Shifting the origin to the classical turning point, $t=u-e$, gives
\begin{equation}
\psi''=t\psi . \label{airy}
\end{equation}
The decaying solution is $\mathrm{Ai}(t)$. The wall is at $t=-e$, so $e=a_n$ with $\mathrm{Ai}(-a_n)=0$, and $E_n=a_nw$.

\paragraph{Lemma 1.} Let $\psi$ be a decaying solution of \eqref{airy}, with value $\psi_0$ and slope $\psi_0'$ at $t=-e$. Then
\begin{align}
\int\psi^2dt&=e\psi_0^2+\psi_0'^2, \label{m0}\\
\int t\psi^2dt&=-\tfrac13\left(e^2\psi_0^2+e\psi_0'^2+\psi_0\psi_0'\right), \label{m1}\\
\int t^2\psi^2dt&=\tfrac15\left(e^3\psi_0^2+e^2\psi_0'^2+2e\psi_0\psi_0'+\psi_0^2\right), \label{m2}
\end{align}
where the integrals run from $-e$ to infinity.

\paragraph{Proof.} Differentiate three expressions and replace $\psi''$ by $t\psi$. First,
\begin{equation}
\frac{d}{dt}\left(t\psi^2-\psi'^2\right)=\psi^2+2t\psi\psi'-2t\psi\psi'=\psi^2 .
\end{equation}
Next,
\begin{align}
\frac{d}{dt}&\left(t^2\psi^2-t\psi'^2+\psi\psi'\right)\nonumber\\
&=2t\psi^2+2t^2\psi\psi'-\psi'^2-2t^2\psi\psi'+\psi'^2+t\psi^2=3t\psi^2 .
\end{align}
Last,
\begin{align}
\frac{d}{dt}&\left(t^3\psi^2-t^2\psi'^2+2t\psi\psi'-\psi^2\right)\nonumber\\
&=3t^2\psi^2+2t^3\psi\psi'-2t\psi'^2-2t^3\psi\psi'\nonumber\\
&\quad+2\psi\psi'+2t\psi'^2+2t^2\psi^2-2\psi\psi'=5t^2\psi^2 .
\end{align}
Each bracket vanishes at infinity. Each integral is therefore minus the bracket at $t=-e$, divided by 1, 3 or 5. $\square$

At a hard wall $\psi_0=0$. The local kinetic energy is $E-V=-wt$, so dividing \eqref{m1} and \eqref{m2} by \eqref{m0} gives
\begin{equation}
\langle E_n-V\rangle=\frac{E_n}{3},\qquad
\langle (E_n-V)^2\rangle=\frac{E_n^2}{5}. \label{moments}
\end{equation}
Equivalently, $\langle V\rangle=2E_n/3$ and $\langle V^2\rangle=8E_n^2/15$, since $1-\tfrac43+\tfrac8{15}=\tfrac15$. The variance of $E_n-V$ is $(\tfrac15-\tfrac19)E_n^2=\tfrac4{45}E_n^2$, which is what the second estimate of the opening leaves out.

\paragraph{Lemma 2.} For a normalized hard-wall state, $P^2\psi$ is square integrable and $\langle P^2\rangle=E_n^2/5$.

\paragraph{Proof.} The Schr\"odinger equation gives $P\psi=(E_n-V)\psi$. This function vanishes at the wall because $\psi$ does, so $P$ may act on it again without leaving the space where $P$ is self-adjoint. Hence
\begin{equation}
\langle\psi|P^2\psi\rangle=\langle P\psi|P\psi\rangle=\langle(E_n-V)^2\rangle=\frac{E_n^2}{5}. \qquad\square
\end{equation}
The wall needs this care because a fourth derivative can leave boundary terms. Here they are proportional to $\psi(0)$ and $\psi''(0)$, and both vanish.

\section{Proof of the theorem}

Let $\psi$ be the normalized parabolic state and $\psi_\alpha$ the normalized state of $K_\alpha+V$, with its sign chosen so that it overlaps positively with $\psi$. Equation \eqref{kane} gives the identity
\begin{equation}
K_\alpha-P=-\alpha K_\alpha^2 . \label{identity}
\end{equation}
Take the matrix element of $(K_\alpha+V)-(P+V)$ between $\psi$ and $\psi_\alpha$. The first operator acts to the right and the second to the left, so
\begin{equation}
\left[E_n(\alpha)-E_n\right]\langle\psi|\psi_\alpha\rangle
=-\alpha\langle K_\alpha^2\psi|\psi_\alpha\rangle . \label{exact}
\end{equation}

Now let $\alpha\to0$. On each sine wave $K_\alpha$ rises to $P$, and $K_\alpha^2\le P^2$. Since $P^2\psi$ is square integrable, dominated convergence gives $K_\alpha^2\psi\to P^2\psi$ in norm. The quadratic forms of $K_\alpha+V$ rise monotonically to that of $P+V$. All these operators have discrete spectra, because $V$ grows without bound at large $z$ and $K_\alpha$ at large momentum. The levels of $P+V$ are simple, so $E_n(\alpha)\to E_n$ and $\psi_\alpha\to\psi$. Dividing \eqref{exact} by $\alpha\langle\psi|\psi_\alpha\rangle$ then gives
\begin{equation}
\lim_{\alpha\to0}\frac{E_n(\alpha)-E_n}{\alpha}=-\langle P^2\rangle=-\frac{E_n^2}{5}. \qquad\square
\end{equation}

The sign has a direct meaning. At a given momentum the nonparabolic band has less kinetic energy than the parabola, so the electron is effectively heavier and sinks in the well. Since $E_n\propto F^{2/3}$, the lowering grows as $F^{4/3}$ at fixed $m$ and $\alpha$, and its ratio to $E_n$ as $F^{2/3}$.

\section{Other ways of writing the Kane equation}

The Kane relation is also used with the local kinetic energy $E-V$ in place of an operator root. Two such forms are
\begin{align}
P\psi&=(E-V)[1+\alpha(E-V)]\psi, \label{local}\\
p\,\frac{1}{2m[1+\alpha(E-V)]}\,p\,\psi&=(E-V)\psi. \label{massform}
\end{align}

\paragraph{Proposition.} Formal first-order perturbation theory gives the shift $-\alpha E_n^2/5$ for both.

\paragraph{Proof.} Multiply \eqref{local} by the parabolic state and integrate. Moving $P$ onto that state gives $E_n-V$ there, so the energy change times the overlap is $-\alpha$ times the matrix element of $(E-V)^2$. To first order this is $-\alpha\langle(E_n-V)^2\rangle$.

In \eqref{massform} expand $1/[1+\alpha(E-V)]\approx1-\alpha(E-V)$. The shift is
\begin{equation}
\delta E=-\alpha\frac{\hbar^2}{2m}\int_0^\infty(E_n-V)\psi'^2dz . \label{massshift}
\end{equation}
Integrate by parts, with $(E_n-V)'=-eF$. The boundary term vanishes, and
\begin{align}
\frac{\hbar^2}{2m}\int(E_n-V)\psi'^2dz
&=-\frac{\hbar^2}{2m}\int(E_n-V)\psi\psi''dz+\frac{\hbar^2eF}{2m}\int\psi\psi'dz\nonumber\\
&=\langle(E_n-V)^2\rangle-\frac{\hbar^2eF}{4m}\psi(0)^2 . \label{parts}
\end{align}
The last term is zero at a hard wall. $\square$

Equations \eqref{local} and \eqref{massform} contain a valence band. Where $V>E+1/\alpha$ their solutions oscillate again, and a bound state is strictly a long-lived resonance. For the numerical solution the decaying wave was therefore started inside the gap. For the three lowest levels, the coefficient of $\alpha E_n^2$ extrapolated to $\alpha=0$ lies between $-0.19997$ and $-0.20000$ in all three models.

\section{Semiclassical check and the next order}

Semiclassical quantization fixes the phase integral $\int p\,dz$ between wall and turning point for each level. With $dz=-dK/eF$ and $p=\sqrt{2mK(1+\alpha K)}$, the fixed quantity is
\begin{equation}
\int_0^E\sqrt{K}\left(1+\frac{\alpha K}{2}-\frac{\alpha^2K^2}{8}+\dots\right)dK
=\frac23E^{3/2}+\frac{\alpha}{5}E^{5/2}-\frac{\alpha^2}{28}E^{7/2}+\dots
\end{equation}
Set this equal to its parabolic value $\tfrac23E_n^{3/2}$, and write $x=\alpha E_n$ and $E=E_n(1+c_1x+c_2x^2)$. After multiplication by $\tfrac32E_n^{-3/2}$, the orders $x$ and $x^2$ read
\begin{align}
\tfrac32c_1+\tfrac3{10}&=0,\\
\tfrac32c_2+\tfrac38c_1^2+\tfrac34c_1-\tfrac3{56}&=0 .
\end{align}
They give $c_1=-\tfrac15$ and $c_2=\tfrac{22}{175}$, so that
\begin{equation}
E\simeq E_n\left[1-\tfrac15\alpha E_n+\tfrac{22}{175}(\alpha E_n)^2\right]. \label{second}
\end{equation}
The second-order term is semiclassical and belongs to high levels. For the tenth level of the square-root model its coefficient was found numerically as 0.1261, against $22/175=0.1257$. For low levels it depends on the chosen form of the Kane equation: for the lowest level it is about 0.18 in the square-root model, 0.11 in \eqref{local} and 0.16 in \eqref{massform}.

The fraction $1/5$ belongs to this well. For a potential $V\propto z^\nu$ behind a hard wall, the semiclassical probability is proportional to $1/\sqrt{E-V}$. With $s=z/z_{\max}$,
\begin{equation}
\frac{\langle(E-V)^2\rangle}{E^2}
=\frac{\int_0^1(1-s^\nu)^{3/2}ds}{\int_0^1(1-s^\nu)^{-1/2}ds}
=\frac{3\nu^2}{(2+\nu)(2+3\nu)} . \label{power}
\end{equation}
Here $s^\nu=y$ turns both integrals into beta functions, whose ratio is $\tfrac34/[(\tfrac1\nu+\tfrac12)(\tfrac1\nu+\tfrac32)]$. The triangle, $\nu=1$, gives $1/5$. The limit $\nu\to\infty$ is a flat-bottomed box, where all the energy is kinetic and the fraction is one. The first estimate of the opening is right for that box.

\section{Motion along the interface}

With in-plane wavevector $k$ and $\varepsilon_k=\hbar^2k^2/2m$, the operator $P$ becomes $P+\varepsilon_k$. The lowering follows from $\langle P\rangle=E_n/3$:
\begin{equation}
\alpha\langle(P+\varepsilon_k)^2\rangle
=\alpha\left(\frac{E_n^2}{5}+\frac{2E_n\varepsilon_k}{3}+\varepsilon_k^2\right). \label{inplane}
\end{equation}
The slope of the total energy with respect to $\varepsilon_k$ at $k=0$ is $1-2\alpha E_n/3$. The mass at the subband edge is the inverse of this slope times $m$, or to first order
\begin{equation}
m_\parallel=m\left(1+\tfrac23\alpha E_n\right). \label{mass}
\end{equation}
Confinement thus makes the electron heavier along the interface as well. The factor $2/3$ rests on the isotropic band \eqref{kane}; the fourth-order term of a real III--V conduction band also depends on direction, which changes this factor and is not treated here. At $\varepsilon_k=w$ in the lowest subband, the bracket in \eqref{inplane} divided by $w^2$ is 3.6521; diagonalization extrapolated to $\alpha=0$ gives 3.6517.

\section{An InGaAs inversion layer}

Take rough typical values for In$_{0.53}$Ga$_{0.47}$As near threshold: $m=0.041\,m_0$, with $m_0$ the free-electron mass, $\alpha=1.2\ \mathrm{eV}^{-1}$ and $F=0.2$ MV/cm, so that $eF=0.020$ eV/nm. Then $\hbar^2/2m=0.929\ \mathrm{eV\,nm^2}$, and
\begin{align}
\ell&=(0.929/0.020)^{1/3}\ \mathrm{nm}=3.60\ \mathrm{nm},\qquad w=71.9\ \mathrm{meV},\\
E_1&=2.338\times71.9\ \mathrm{meV}=168.1\ \mathrm{meV},\\
-\tfrac15\alpha E_1^2&=-\tfrac15(1.2)(0.1681)^2\ \mathrm{eV}=-6.8\ \mathrm{meV}.
\end{align}
The first-order subband energy is 161.3 meV, or 0.161 eV. The small parameter is $\alpha E_1=0.20$. Solved without expansion, the square-root, local and energy-dependent-mass models give shifts of $-5.9$, $-6.2$ and $-5.8$ meV. The first-order lowering is therefore 10 to 16 percent too large relative to these. Equation \eqref{second} gives $-5.9$ meV, but this agreement is partly accidental: its second-order coefficient belongs to high levels, and the lowest-level value 0.18 of the square-root model would give $-5.5$ meV before higher orders. With the hard wall, the in-plane mass rises by 13 percent in both the first-order formula and the square-root model. With the finite barrier of the next section, the energy-dependent-mass model gives about 11 percent.

The second subband lies 125.8 meV higher in the parabolic model, at 293.9 meV. Its first-order lowering is 20.7 meV, so to first order the spacing shrinks by about 14 meV. Since $\alpha E_2=0.35$, this is an overestimate: solved without expansion, the three models give about 11 meV.

\section{Where the assumptions fail}

\paragraph{The wall.} The largest correction comes from the oxide. For a barrier of 2.2 eV and an oxide mass of $0.23\,m_0$, both rough values, penetration lowers the parabolic level by 28.4 meV, about four times the first-order nonparabolic shift of 6.8 meV. It also changes that shift itself. In the energy-dependent-mass model with this barrier, nonparabolicity lowers the level by 1.9 meV only. Both numbers depend on the rough oxide mass: for values from $0.15$ to $0.45\,m_0$ the penetration shift runs from 24 to 37 meV and the nonparabolic lowering from 2.4 to 1.1 meV.

Lemma 1 explains the reduction. With $\psi_0\ne0$, the integral in \eqref{massshift} becomes, in scaled units, $\int(-t)\psi'^2dt=\int t^2\psi^2dt-e\psi_0\psi_0'-\tfrac12\psi_0^2$. Equations \eqref{m0} and \eqref{m2} turn this into
\begin{equation}
\int(-t)\psi'^2dt=\frac{e^2}{5}\int\psi^2dt-\frac35e\psi_0\psi_0'-\frac3{10}\psi_0^2 . \label{soft}
\end{equation}
Both boundary terms reduce the lowering, since $\psi_0$ and $\psi_0'$ have the same sign in the lowest state. Here $e=(168.1-28.4)/71.9=1.94$. Continuity of $\psi$ and of $\psi'$ divided by the mass gives
\begin{equation}
\frac{\psi_0'}{\psi_0}=\left[\frac{0.041}{0.23}\left(\frac{2200}{71.9}-1.94\right)\right]^{1/2}=2.26 .
\end{equation}
Dividing \eqref{soft} by \eqref{m0}, and neglecting the small probability inside the oxide, gives $0.76-0.42=0.34$. The first-order lowering is $\alpha w^2\times0.34=2.1$ meV, close to the 1.9 meV of the full solution. The reduction depends on the interface condition, which in \eqref{massform} divides $\psi'$ by the energy-dependent mass. If \eqref{local} is used with the band-edge mass in that condition, the lowering stays near 6 meV. In the energy-dependent-mass model the factor $1/5$ therefore needs a wall that is hard for the light electron, which requires more than a barrier much higher than $E_1$.

\paragraph{The field.} In Gaussian units a sheet of $N$ electrons per area in a semiconductor of permittivity $\kappa_s$ changes the field by $F_i=4\pi eN/\kappa_s$ across the layer. Let $F$ be the depletion field plus $F_i/2$. For $N=2\times10^{11}\ \mathrm{cm}^{-2}$ and $\kappa_s=13.9$, the nonuniform part of this field raises $E_1$ by 3.7 meV in first order. The depletion field also falls with depth, over a width of 83 nm for a depletion bending of 0.78 V, and this lowers $E_1$ by 4.2 meV, again in first order. The two nearly cancel here. Each is comparable to the nonparabolic shift, and the first grows with $N$.

\paragraph{Temperature and filling.} At 300 K, $k_BT=25.9$ meV, while the electrons would fill the parabolic subband to 11.7 meV at zero temperature. With the hard wall, an electron with $\varepsilon_k=k_BT$ is lowered by a further 4.3 meV according to the first-order formula \eqref{inplane}, and by 3.5 meV in the square-root model solved without expansion. The nonparabolic lowering is therefore not a rigid shift of the subband.

\paragraph{Escape.} Through 5 nm of oxide, with the oxide field neglected in the barrier, the tunnelling exponent is 35, so leakage hardly broadens the level. The field in an oxide of permittivity 9 is 0.33 MV/cm, far below the several MV/cm at which good oxides roughly break down. Band-to-band tunnelling into the subband needs a band bending of $0.74+0.168=0.91$ eV, the gap plus $E_1$. The bending here is 0.79 eV, so that path is closed in equilibrium. A drain voltage can open band-to-band tunnelling near the drain, which is not treated here.

\paragraph{The real device.} The parameters describe a thick InGaAs channel near threshold with a high-permittivity oxide. Of the assumptions examined here, the one that such a device breaks most strongly is the hard wall: replacing it by the finite barrier moves $E_1$ by about 28 meV and, in the energy-dependent-mass model, cuts the nonparabolic lowering from about 6 to about 2 meV. A channel thinner than the classical extent of the state, $E_1/eF=8.4$ nm, adds a second wall. Part of the confinement then resembles the flat-bottomed box of \eqref{power}, and the factor $1/5$ no longer applies. The numerical output that follows lists most of the values used here.

\section*{Calculated quantities}
\begin{verbatim}
level 1: <V>/E 0.666667, <V^2>/E^2 0.533333, <K^2>/E^2 0.200000
level 2: <V>/E 0.666667, <V^2>/E^2 0.533333, <K^2>/E^2 0.200000
level 3: <V>/E 0.666667, <V^2>/E^2 0.533333, <K^2>/E^2 0.200000
sine-basis <(p^2/2m)^2>/E^2: 0.200000 0.200000 0.200000
first-order coefficient, square root: -0.19998 -0.19998 -0.19997
first-order coefficient, local: -0.20000 -0.19999 -0.19998
first-order coefficient, energy mass: -0.19999 -0.19999 -0.19997
in-plane test lowering/a, numerical (scaled): 3.6517
in-plane test lowering/a, formula (scaled): 3.6521
second-order coefficient, level 10: 0.12606
semiclassical second-order coefficient: 0.12571
input mass: 0.041 m0
input alpha: 1.20 1/eV
input field: 0.20 MV/cm
first Airy zero magnitude: 2.33811
hbar^2/2m: 0.9293 eV nm^2
length scale: 3.595 nm
energy scale: 71.90 meV
parabolic E1: 168.11 meV
alpha E1: 0.2017
first-order shift: -6.78 meV
first-order corrected E1: 161.33 meV
full square root: E1 162.26, shift -5.85 meV
full local: E1 161.96, shift -6.15 meV
full energy mass: E1 162.28, shift -5.83 meV
in-plane mass ratio, first order: 1.1345
in-plane mass ratio, square-root model: 1.1279
input oxide barrier: 2.20 eV
input oxide mass: 0.23 m0
soft-wall shift, parabolic: -28.37 meV
nonparabolic shift with soft wall: -1.90 meV
input inversion density / 1e11: 2.00 cm^-2
input semiconductor permittivity: 13.9
input depletion bending: 0.78 V
depletion width: 83.4 nm
mean electron distance: 5.60 nm
inversion-charge shift: 3.65 meV
depletion-curvature shift: -4.22 meV
input temperature: 300 K
thermal energy kT: 25.85 meV
extra lowering at in-plane energy kT: 4.28 meV
zero-temperature filling energy: 11.68 meV
parabolic E2 - E1: 125.81 meV
input oxide permittivity: 9.0
oxide field: 0.329 MV/cm
input oxide thickness: 5.0 nm
oxide tunnelling exponent (zero oxide field): 35.0
input band gap: 0.74 eV
total band bending: 0.795 eV
bending that opens band-to-band tunnelling: 0.908 eV
\end{verbatim}
